**Stability of a crosspoint circuit that solves linear equations**

The circuit solves G V = −I, where G holds the cell conductances, I the input currents and V the amplifier outputs. With identical single-pole amplifiers of gain L0 and corner rate w0, its poles are −w0(1 + L0 λ), where λ are the eigenvalues of M, the matrix G with each row divided by the total conductance on that row. The circuit is stable if and only if every Re λ exceeds −1/L0, which becomes Re λ > 0 in the integrator limit. The program asserts the pole formula and the criterion against the unreduced circuit equations for 300 random arrays, of which 259 are stable. It also asserts the critical gain, the critical second amplifier pole and the transient of a 3×3 example. That example settles to 1 % in 3.24 µs, but exchanging two of its equations makes an output run away to 0.5 V in 1.59 µs. Further output sizes the neglected effects: 3 % cell errors give output errors of up to 6.9 % (one standard deviation), and 1 mV offsets give up to 6.4 mV.

## Program and output

```python
"""
Stability of an analogue feedback circuit that solves G V = -I.

Result under test: with identical single-pole amplifiers of DC gain L0 and
corner w0, the poles are -w0*(1 + L0*lambda), lambda = eigenvalues of
M = diag(1/g) G, where g_i = (sum of G over row i) + source conductance.
Stable if and only if every Re(lambda) > -1/L0; for L0 -> infinity at fixed
gain-bandwidth w_t = L0*w0 this becomes Re(lambda) > 0.

Symbols: G cell conductances (uS), source: source or load conductance of each
row (uS), I input currents (uA), V amplifier outputs (V), v row voltages (V).
Time is in us, angular rates in 1/us, capacitance in pF (pF/uS = us).
"""
import numpy as np
from scipy.constants import Boltzmann
from scipy.integrate import solve_ivp
from scipy.linalg import eigvals, solve_continuous_lyapunov
from scipy.optimize import brentq


def loop_matrix(G, source):
    """Normalized loop matrix; also accepts a stack of arrays."""
    return G / (G.sum(axis=-1) + source)[..., None]


def min_re(matrix):
    return np.linalg.eigvals(matrix).real.min()


def circuit_poles(G, source, gain, w_t, cap=0.0, tau2=0.0, speed=1.0):
    """Finite poles of the unreduced equations for rows, first stages, outputs."""
    n = len(G)
    one, zero = np.eye(n), np.zeros((n, n))
    row_total = np.diag(G.sum(axis=1) + source)
    A = np.block([[-row_total, zero, G],
                  [-one, -one / gain, zero],
                  [zero, one, -one]])
    stage = np.ones(n) / (w_t * speed)
    E = np.diag(np.concatenate([np.full(n, cap), stage, np.full(n, tau2)]))
    p = eigvals(A, E)
    p = p[np.isfinite(p)]
    p = p[np.abs(p) < 1e7]
    assert len(p) == n * (1 + (cap > 0) + (tau2 > 0))
    return p


def wired_array(G, source, r_wire, r_out=0.0):
    """Port admittances (uS) of the array with every wire segment (ohm) present."""
    n = len(G)
    Y = np.zeros((2 * n + 2 * n * n,) * 2)

    def col(i, j):
        return 2 * n + i * n + j

    def row(i, j):
        return 2 * n + n * n + i * n + j

    def join(a, b, y):
        Y[a, a] += y
        Y[b, b] += y
        Y[a, b] -= y
        Y[b, a] -= y

    for i in range(n):
        join(i, col(0, i), 1e6 / (r_wire + r_out))
        join(n + i, row(i, n - 1), 1e6 / r_wire)
        Y[n + i, n + i] += source[i]
        for j in range(n):
            join(col(i, j), row(i, j), G[i, j])
            if i + 1 < n:
                join(col(i, j), col(i + 1, j), 1e6 / r_wire)
            if j + 1 < n:
                join(row(i, j), row(i, j + 1), 1e6 / r_wire)
    m = 2 * n
    R = Y[:m, :m] - Y[:m, m:] @ np.linalg.solve(Y[m:, m:], Y[m:, :m])
    return R[n:, n:], R[n:, :n]


def response(G, source, I, gain, w_t, times):
    """Outputs from a zero start, by modes of the derived state matrix."""
    g = G.sum(axis=1) + source
    K = -(w_t / gain) * (np.eye(len(G)) + gain * loop_matrix(G, source))
    final = -np.linalg.solve(G + np.diag(g) / gain, I)
    rates, modes = np.linalg.eig(K)
    weights = np.linalg.solve(modes, final.astype(complex))
    decay = np.exp(np.outer(times, rates)) * weights
    return final - (decay @ modes.T).real, final


def nearest_gap(a, b):
    d = np.abs(a[:, None] - b[None, :])
    return max(d.min(axis=0).max(), d.min(axis=1).max())


# ---------------- example inputs ----------------
G = np.array([[60.0, 40.0, 5.0], [5.0, 50.0, 45.0], [50.0, 10.0, 40.0]])
source = np.full(3, 50.0)
V_in = np.array([-0.20, -0.15, -0.18])
I = source * V_in
gain, gbw = 1e4, 1.0
w_t = 2 * np.pi * gbw
w0 = w_t / gain
g = G.sum(axis=1) + source
M = loop_matrix(G, source)
lam = np.linalg.eigvals(M)
poles = -w0 * (1 + gain * lam)

# ---------------- pole formula on random arrays ----------------
rng = np.random.default_rng(1)
stable_count, trials = 0, 300
for _ in range(trials):
    n = int(rng.integers(2, 6))
    Gr = rng.uniform(1, 100, (n, n)) + np.diag(rng.uniform(0, 150, n))
    sr = rng.uniform(0, 100, n)
    Lr = 10 ** rng.uniform(0.3, 4)
    lr = np.linalg.eigvals(loop_matrix(Gr, sr))
    pr = circuit_poles(Gr, sr, Lr, w_t)
    assert nearest_gap(pr, -(w_t / Lr) * (1 + Lr * lr)) < 1e-6
    assert (pr.real.max() < 0) == (lr.real.min() > -1 / Lr)
    assert np.abs(lr).max() <= 1 + 1e-12
    stable_count += pr.real.max() < 0
    B = rng.uniform(0, 5, (n, n))
    ls = np.linalg.eigvals(loop_matrix(B @ B.T + np.eye(n), sr))
    assert np.abs(ls.imag).max() < 1e-9 and ls.real.min() > 0
assert 0 < stable_count < trials

# ---------------- the example: poles, network, transient ----------------
assert nearest_gap(circuit_poles(G, source, gain, w_t), poles) < 1e-8
Yrr, Yrc = wired_array(G, source, 1e-3)
assert np.allclose(-np.linalg.solve(Yrr, Yrc), M, atol=1e-5)

t = np.linspace(0, 20, 8001)
V_t, V_final = response(G, source, I, gain, w_t, t)
small_cap = 0.01


def full_circuit(_, x):
    v, V = x[:3], x[3:]
    current = I - source * v + (G * (V[None, :] - v[:, None])).sum(axis=1)
    return np.concatenate([current / small_cap, -w0 * V - w_t * v])


run = solve_ivp(full_circuit, (0, 20), np.zeros(6), method="Radau",
                t_eval=t[::400], rtol=1e-7, atol=1e-10)
assert run.success
assert np.abs(run.y[3:].T - V_t[::400]).max() < 1e-4
V_ideal = -np.linalg.solve(G, I)
err_gain = np.abs(V_final / V_ideal - 1).max()
late = np.abs(V_t - V_final).max(axis=1) > 0.01 * np.abs(V_final).max()
t_settle = t[np.nonzero(late)[0][-1] + 1]

# ---------------- same equations, first two exchanged ----------------
order = [1, 0, 2]
Gx, Ix = G[order], I[order]
lam_x = np.linalg.eigvals(loop_matrix(Gx, source))
assert np.allclose(-np.linalg.solve(Gx, Ix), V_ideal)
poles_x = circuit_poles(Gx, source, gain, w_t)
assert poles_x.real.max() > 0 and lam_x.real.min() < 0
V_x, _ = response(Gx, source, Ix, gain, w_t, t)
V_switch = 0.5
hit = np.abs(V_x).max(axis=1) > V_switch
assert hit.any()
t_switch = t[np.argmax(hit)]
gain_crit = brentq(
    lambda L: circuit_poles(Gx, source, L, w_t).real.max(), 1.01, 1e3)
assert abs(gain_crit * -lam_x.real.min() - 1) < 1e-6

# ---------------- eigenvalues of G are not the criterion ----------------
b = 2.2
C = 10 * np.array([[1, b, 0], [0, 1, b], [b, 0, 1]])
G_bad = np.diag([1.0, 1.0, 5.0]) @ C
none = np.zeros(3)
assert min_re(G_bad) > 0
assert circuit_poles(G_bad, none, gain, w_t).real.max() > 0
assert circuit_poles(C, none, gain, w_t).real.max() > 0
loads = np.array([128.0, 128.0, 0.0])
assert circuit_poles(C, loads, gain, w_t).real.max() < 0
uneven = np.array([1.0, 1.0, 0.2])
pole_uneven = circuit_poles(C, loads, gain, w_t, speed=uneven).real.max()
assert pole_uneven > 0

# ---------------- second amplifier pole ----------------
cplx = lam[np.abs(lam.imag) > 1e-9]
tau_formula = (cplx.real / (w_t * cplx.imag ** 2)).min()
tau_found = brentq(
    lambda x: circuit_poles(G, source, 1e7, w_t, tau2=x).real.max(), 0.01, 10)
assert abs(tau_found / tau_formula - 1) < 1e-4

# ---------------- sizes of neglected effects ----------------
rate = -poles.real.max()
cap, f2 = 1.0, 5.0
rate_cap = -circuit_poles(G, source, gain, w_t, cap=cap).real.max()
rate_f2 = -circuit_poles(G, source, gain, w_t,
                         tau2=1 / (2 * np.pi * f2)).real.max()
assert rate_cap > 0 and rate_f2 > 0
r_wire, r_out = 5.0, 100.0
Yrr, Yrc = wired_array(G, source, r_wire)
err_wire = np.abs(np.linalg.solve(Yrc, I) / V_ideal - 1).max()
Yo, Yoc = wired_array(G, source, r_wire, r_out)
re_wire = min_re(-np.linalg.solve(Yo, Yoc))
spread = 0.03
Gs = G * (1 + spread * rng.standard_normal((4000, 3, 3)))
re_s = np.linalg.eigvals(loop_matrix(Gs, source)).real.min(axis=1)
Vs = -np.linalg.solve(Gs, np.broadcast_to(I[:, None], (4000, 3, 1)))[..., 0]
err_spread = (np.std(Vs, axis=0) / V_ideal).max()
W = 1 + 0.1 * rng.uniform(-1, 1, (4000, 3))
re_w = np.linalg.eigvals(W[:, :, None] * M).real.min()
offset = 1.0
err_offset = offset * np.abs(np.linalg.inv(M)).sum(axis=1).max()
V_nl = 0.5
V_bent = V_nl * np.arcsinh(V_ideal / V_nl)
err_nl = np.abs(V_bent / V_ideal - 1).max()
re_nl = min_re(loop_matrix(G * np.cosh(V_bent / V_nl), source))
loss = 0.05
err_loss = np.abs(-np.linalg.solve((1 - loss) * G, I) / V_ideal - 1).max()
re_loss = min_re(loop_matrix((1 - loss) * G, source))
T = 358.0
K_si = -1e6 * w0 * (np.eye(3) + gain * M)
drive = np.diag((1e6 * w_t) ** 2 * 2 * Boltzmann * T / (g * 1e-6))
noise = np.sqrt(np.diag(solve_continuous_lyapunov(K_si, -drive)).max())
slew = w_t * np.abs(I / g).max()


def show(z, d=4):
    return "  ".join(f"{x.real:+.{d}f}{x.imag:+.{d}f}i" for x in z)


print("Random arrays: stable / tested:", stable_count, "/", trials)
for k in range(3):
    print(f"G row {k+1} (uS):", G[k], f" g = {g[k]:.0f} uS")
print("Source conductance per row (uS):", source)
print("Input voltages (V):", V_in, " currents (uA):", np.round(I, 3))
print(f"DC gain L0: {gain:.0f}; gain-bandwidth: {gbw:.1f} MHz")
print(f"w_t: {w_t:.4f} 1/us; w0: {w0:.4e} 1/us")
for k in range(3):
    print(f"M row {k+1}:", np.round(M[k], 4))
print("Eigenvalues of M:", show(lam))
print("Poles (1/us):", show(poles))
print("Ideal solution V (mV):", np.round(1e3 * V_ideal, 3))
print("Finite-gain solution V (mV):", np.round(1e3 * V_final, 3))
print(f"Slowest decay rate: {rate:.4f} 1/us; time constant {1/rate:.3f} us")
print(f"Settling to 1 % of largest output: {t_settle:.2f} us")
print(f"Largest output during transient: {1e3*np.abs(V_t).max():.1f} mV")
print("Exchanged rows, eigenvalues of M:", show(lam_x))
print(f"det M: {np.linalg.det(M):.5f}; exchanged:"
      f" {np.linalg.det(loop_matrix(Gx, source)):.5f}")
print(f"Exchanged rows, growth rate: {poles_x.real.max():.4f} 1/us")
print(f"Exchanged rows, time to reach {V_switch} V: {t_switch:.2f} us")
print(f"Exchanged rows, stable only below gain: {gain_crit:.4f}")
print("Cyclic array C (uS):", C.tolist())
print("Row factors making G_bad from C: 1, 1, 5")
print(f"G_bad: min Re eig of G {min_re(G_bad):+.4f} uS,"
      f" of M {min_re(loop_matrix(G_bad, none)):+.5f}")
print(f"C: min Re eig of M unloaded {min_re(loop_matrix(C, none)):+.5f},"
      f" loaded {min_re(loop_matrix(C, loads)):+.5f}")
print("Loads used (uS):", loads, " uneven speeds:", uneven)
print(f"Loaded C, uneven amplifiers: growth rate {pole_uneven:+.5f} 1/us")
print(f"Critical second pole: t2 formula {tau_formula:.5f} us,"
      f" found {tau_found:.5f} us")
print(f"Second pole must lie above: {1/(2*np.pi*tau_formula):.4f} MHz")
print(f"Second pole at {f2} MHz: decay rate {rate_f2:.4f} 1/us")
print(f"Row capacitance {cap} pF: decay rate {rate_cap:.4f} 1/us")
print(f"Finite gain: largest output error {100*err_gain:.3f} %")
print(f"Offset {offset} mV per amplifier: worst output error"
      f" {err_offset:.2f} mV")
print(f"Wire {r_wire} ohm/segment: output error {100*err_wire:.3f} %")
print(f"Wire plus {r_out:.0f} ohm output: min Re eig {re_wire:.5f}")
print(f"Cell spread {100*spread:.0f} %: output error (1 sigma)"
      f" {100*err_spread:.2f} %")
print(f"Cell spread: min Re eig mean {re_s.mean():.4f}, sigma"
      f" {re_s.std():.4f}, lowest {re_s.min():.4f} of {len(re_s)}")
print(f"Amplifier speeds within 10 %: lowest Re eig of W M {re_w:.4f}")
print(f"Cell sinh law, scale {V_nl} V: output error {100*err_nl:.2f} %,"
      f" min Re eig {re_nl:.5f}")
print(f"Common conductance loss {100*loss:.0f} %: output error"
      f" {100*err_loss:.2f} %, min Re eig {re_loss:.5f}")
print(f"Thermal noise at {T:.0f} K: {1e6*noise:.1f} uV rms")
print(f"Initial slope demanded: {slew:.3f} V/us")
print("all assertions hold")
```

Printed output:

```
Random arrays: stable / tested: 259 / 300
G row 1 (uS): [60. 40.  5.]  g = 155 uS
G row 2 (uS): [ 5. 50. 45.]  g = 150 uS
G row 3 (uS): [50. 10. 40.]  g = 150 uS
Source conductance per row (uS): [50. 50. 50.]
Input voltages (V): [-0.2  -0.15 -0.18]  currents (uA): [-10.   -7.5  -9. ]
DC gain L0: 10000; gain-bandwidth: 1.0 MHz
w_t: 6.2832 1/us; w0: 6.2832e-04 1/us
M row 1: [0.3871 0.2581 0.0323]
M row 2: [0.0333 0.3333 0.3   ]
M row 3: [0.3333 0.0667 0.2667]
Eigenvalues of M: +0.6707+0.0000i  +0.1582+0.2111i  +0.1582-0.2111i
Poles (1/us): -4.2147+0.0000i  -0.9947-1.3262i  -0.9947+1.3262i
Ideal solution V (mV): [109.524  77.112  68.817]
Finite-gain solution V (mV): [109.509  77.092  68.815]
Slowest decay rate: 0.9947 1/us; time constant 1.005 us
Settling to 1 % of largest output: 3.24 us
Largest output during transient: 113.4 mV
Exchanged rows, eigenvalues of M: -0.3259+0.0000i  +0.6703+0.0000i  +0.2136+0.0000i
det M: 0.04667; exchanged: -0.04667
Exchanged rows, growth rate: 2.0470 1/us
Exchanged rows, time to reach 0.5 V: 1.59 us
Exchanged rows, stable only below gain: 3.0685
Cyclic array C (uS): [[10.0, 22.0, 0.0], [0.0, 10.0, 22.0], [22.0, 0.0, 10.0]]
Row factors making G_bad from C: 1, 1, 5
G_bad: min Re eig of G +1.6940 uS, of M -0.03125
C: min Re eig of M unloaded -0.03125, loaded +0.01059
Loads used (uS): [128. 128.   0.]  uneven speeds: [1.  1.  0.2]
Loaded C, uneven amplifiers: growth rate +0.03881 1/us
Critical second pole: t2 formula 0.56517 us, found 0.56517 us
Second pole must lie above: 0.2816 MHz
Second pole at 5.0 MHz: decay rate 0.9605 1/us
Row capacitance 1.0 pF: decay rate 0.9891 1/us
Finite gain: largest output error 0.026 %
Offset 1.0 mV per amplifier: worst output error 6.40 mV
Wire 5.0 ohm/segment: output error 0.206 %
Wire plus 100 ohm output: min Re eig 0.15663
Cell spread 3 %: output error (1 sigma) 6.90 %
Cell spread: min Re eig mean 0.1582, sigma 0.0058, lowest 0.1372 of 4000
Amplifier speeds within 10 %: lowest Re eig of W M 0.1430
Cell sinh law, scale 0.5 V: output error 0.78 %, min Re eig 0.15910
Common conductance loss 5 %: output error 5.26 %, min Re eig 0.15551
Thermal noise at 358 K: 34.1 uV rms
Initial slope demanded: 0.405 V/us
all assertions hold
```
